\section*{Why Bond-Angle Disorder Reaches d Hopping Before s Hopping}

\section{One bond}

Q: In amorphous HfO$_2$ the conduction states come mainly from hafnium d orbitals; in indium or tin oxides they have strong metal s character. I am told that angular disorder hurts the first kind more. If I turn a bond without stretching it, what changes in the Hamiltonian?

A: Take two metal atoms a fixed distance apart, with unit vector $u$ from one to the other. Assume orthogonal orbitals, two-centre matrix elements and orbital axes fixed in space. Let $T(u)$ be the hopping matrix between equal shells. If $R$ rotates the pair and $D$ is the matrix by which $R$ mixes the orbitals of the shell, then
\begin{equation}
T(Ru)=D\,T(u)\,D^{T},
\end{equation}
because turning the bond and both sets of orbitals together leaves every integral unchanged. An s shell has one spherical orbital, so $D=1$ and $T=V_{ss\sigma}$ in every direction. A d shell has a nontrivial $D$. Its hopping depends on the bond direction unless $T$ is a multiple of the identity.

Q: Can you write the d matrix without a long table?

A: Represent each angular function as $r^{T}Ar$, with $A$ a real, symmetric, traceless $3\times3$ matrix, and normalize by $\mathrm{tr}(A_aA_b)=\delta_{ab}$. For example,
\begin{equation}
A_{3z^2-r^2}=\frac{\mathrm{diag}(-1,-1,2)}{\sqrt6},\qquad
(A_{xz})_{xz}=(A_{xz})_{zx}=\frac1{\sqrt2}.
\end{equation}
With $q_a=u^{T}A_au$, define
\begin{align}
(P_\sigma)_{ab}&=\tfrac32 q_aq_b,\\
(P_\pi)_{ab}&=2\left[(A_au)\cdot(A_bu)-q_aq_b\right],\\
T(u)&=V_\sigma P_\sigma+V_\pi P_\pi+V_\delta(1-P_\sigma-P_\pi).
\end{align}
To check the factors, put $u$ along $z$. For $3z^2-r^2$, $q=2/\sqrt6$, so $P_\sigma=\frac32\cdot\frac46=1$ and $P_\pi=2(\frac46-\frac46)=0$. For $xz$, $q=0$ and $|Au|^2=\frac12$, so $P_\pi=1$; $yz$ is the same. For $xy$ and $x^2-y^2$, $Au=0$, which leaves $V_\delta$. The expressions contain only scalar products, so they hold for every $u$.

I tested this angular form on kinetic-energy integrals between Gaussian orbitals $3.593$ angstrom apart, in 30 directions. The s-s element stayed at $-0.2518$ eV. The element between two $3z^2-r^2$ orbitals ran from $-1.23$ to $3.11$ eV, and the full d-d matrices followed the formula.

Q: Is the change linear in the tilt?

A: Yes, for the matrix. In atomic units, a small tilt $\beta$ about $x$ has $D=1+\beta G$, with $G=-iL_x$ and $G^\dagger=-G$. Keeping first order,
\begin{equation}
\delta T=(1+\beta G)T(1-\beta G)-T=\beta[G,T].
\end{equation}
Use states of definite angular momentum $m$ along the original bond. There $T$ is diagonal, with entries $V_\sigma$ for $m=0$, $V_\pi$ for $m=\pm1$ and $V_\delta$ for $m=\pm2$. The squared commutator elements are $|(L_x)_{mm'}|^2(T_m-T_{m'})^2$. For $\ell=2$, $|(L_x)_{0,\pm1}|^2=\frac32$ and $|(L_x)_{\pm1,\pm2}|^2=1$. Each pair occurs for two signs of $m$ and in two orders, giving factors $4\cdot\frac32=6$ and $4\cdot1=4$:
\begin{equation}
\|\delta T\|^2=\beta^2\left[6(V_\sigma-V_\pi)^2+4(V_\pi-V_\delta)^2\right].
\label{eq:first}
\end{equation}
The norm is the square root of the sum of all squared matrix elements. For s, $G=0$. In this sense a tilt acts more directly on d states: one d hop already responds at first order, while one s hop does not respond.

Q: Put numbers on it.

A: I use round model values: $V_\sigma,V_\pi,V_\delta=-0.6,\,0.4,\,-0.1$ eV, in the canonical ratio $-6:4:-1$, and $V_{ss\sigma}=-0.6$ eV. For $10^\circ$, or $0.1745$ rad, equation (\ref{eq:first}) gives
\begin{equation}
0.1745\sqrt{6(1.0)^2+4(0.5)^2}\ \mathrm{eV}=0.46\ \mathrm{eV}.
\end{equation}
The direct matrix difference is $0.453$ eV, against a total norm of $0.837$ eV. The $3z^2-r^2$ diagonal element changes from $-0.600$ to $-0.512$ eV, at second order. The first-order part is off-diagonal: for a tilt towards $x$, the coupling of $3z^2-r^2$ to $xz$ goes from zero to $-0.281$ eV.

\section{Large tilts and spectra}

Q: What replaces the linear estimate when the tilt is large?

A: Split the diagonal matrix into parts that rotate independently. In the order $m=-2,\ldots,2$, the normalized diagonals are
\begin{equation}
\frac{(1,1,1,1,1)}{\sqrt5},\quad
\frac{(2,-1,-2,-1,2)}{\sqrt{14}},\quad
\frac{(1,-4,6,-4,1)}{\sqrt{70}}.
\end{equation}
They have tensor ranks $L=0,2,4$. The second is proportional to $3L_z^2-6$; the third is the remaining diagonal even in $m$ and orthogonal to the others. Odd ranks are absent because $T_m=T_{-m}$. Projection gives
\begin{align}
a_0&=\frac{V_\sigma+2V_\pi+2V_\delta}{\sqrt5},\quad
a_2=\frac{-2V_\sigma-2V_\pi+4V_\delta}{\sqrt{14}},\\
a_4&=\frac{6V_\sigma-8V_\pi+2V_\delta}{\sqrt{70}}.
\end{align}
After a rotation by $\beta$, an axial tensor of rank $L$ has overlap $P_L(\cos\beta)$ with its original, and different ranks stay orthogonal. Hence
\begin{align}
\mathrm{tr}\,T(u)T(u')&=\sum_{L=0,2,4}a_L^2P_L(\cos\beta),\\
\|T(u')-T(u)\|^2&=2\sum_La_L^2[1-P_L(\cos\beta)].
\end{align}
The canonical ratio makes $a_0=a_2=0$, so the d hopping is purely rank four and averages to zero over all directions. The s hopping is purely rank zero. For other d parameters, $a_0$ is the part that angular disorder cannot touch.

Q: But rotating a diatomic molecule cannot change its energy levels.

A: Correct. $T$ and $DTD^T$ have the same eigenvalues, so the dimer spectrum is unchanged. A spectral effect needs a second direction for comparison, from another bond or from a local crystal field.

Take a trimer with equal bonds from a central atom along $u_1$ and $u_2$, zero on-site energies, and no coupling between the ends. Eliminating the end amplitudes gives $E^2c=(T_1^2+T_2^2)c$ for the central amplitude $c$ when $E\ne0$. For s, $E=\pm\sqrt2\,V_{ss\sigma}$ at every bond angle $\theta$. For d, put $M=T_1^2+T_2^2$. Each nonzero eigenvalue of $M$ gives two energies $\pm E$, so
\begin{equation}
\mathrm{tr}H^4=2\,\mathrm{tr}M^2
=4\left[V_\sigma^4+2V_\pi^4+2V_\delta^4+\sum_Lb_L^2P_L(\cos\theta)\right].
\end{equation}
The first three terms come from $\mathrm{tr}T_1^4=\mathrm{tr}T_2^4$. The last is $\mathrm{tr}T_1^2T_2^2$, and $b_L$ is $a_L$ with each $V$ replaced by $V^2$. The fourth moment therefore knows the bond angle.

The lowest s level stays at $-0.849$ eV. The lowest d level is $-0.849$ eV at $180^\circ$, $-0.699$ eV at $120^\circ$ and $-0.738$ eV at $90^\circ$, so it is not monotonic.

Q: When the trimer bends, its ends approach each other. Is that not a distance change?

A: It is, and it lets angles back into the s problem. Suppose end-to-end hopping follows $d^{-2}$ for s and $d^{-5}$ for d. Bending from $120^\circ$ to $110^\circ$ then moves the lowest s level by $-0.013$ eV and the lowest d level by $-0.009$ eV. In this case the s level moves more. The result for a single hop does not rank every level of every cluster.

\section{Many metal neighbours}

Q: What happens in a network, where many bonds tilt?

A: As a model of hopping disorder, tilt each bond independently, with a two-dimensional Gaussian distribution and an rms angle of $10^\circ$. Keep lengths and coordination fixed. A real structure could not satisfy all these conditions independently.

Averaging over the azimuth restores the axial form about the original bond, and the surviving part of rank $L$ is multiplied by $\langle P_L\rangle$. For the canonical d matrix, with $p=\langle P_4\rangle$,
\begin{align}
\langle T(u')\rangle&=p\,T(u),\\
\langle\|T(u')-pT(u)\|^2\rangle&=a_4^2(1-2p^2+p^2)=a_4^2(1-p^2).
\end{align}
Here $p=0.858$: the mean direct d-d hopping falls by 14 per cent, and the lost coherence reappears as fluctuations. At small angles $P_4\simeq1-5\beta^2$, which gives $0.85$. The corresponding s factor is one.

Now sum the hopping over the twelve metal neighbours of a fluorite lattice, as for a state with equal phase on all sites. The s sum is $12(-0.6)=-7.2$ eV, with no change on tilting. For $3z^2-r^2$, the four bonds in the $xy$ plane have $\sigma,\pi,\delta$ weights $\frac14,0,\frac34$. The other eight have weights $\frac1{16},\frac34,\frac3{16}$. Thus
\begin{equation}
4(-0.225)+8(0.24375)=1.05\ \mathrm{eV}.
\end{equation}
Cubic symmetry gives the other e$_g$ orbital the same value. Since $a_0=0$, the five diagonal sums add to zero, and each t$_{2g}$ orbital has $-2(1.05)/3=-0.70$ eV.

Independent fluctuations add in square, giving a matrix norm of
\begin{equation}
\sqrt{12(0.837)^2(1-0.858^2)}\ \mathrm{eV}\simeq1.49\ \mathrm{eV}.
\end{equation}
This collects all 25 elements and is not a level width. The diagonal sums for $3z^2-r^2$ and $xy$ have standard deviations of $0.20$ and $0.22$ eV.

Q: How does that compare with disorder in the distances?

A: With directions fixed and an independent metal-metal length spread of $0.10$ angstrom, the same power laws give $0.115$ eV for the s sum. The two d sums have spreads of $0.117$ and $0.149$ eV. So s states are protected from the tilt term, not from structural disorder.

\section{Oxygen around the metal}

Q: My oxide has oxygen between the metals. Does the argument survive there?

A: It does for an isolated MO$_8$ unit with fixed M--O lengths, no O--O hopping, and the metal s and d orbitals treated separately. Set the oxygen p energy to zero and the bare metal level to $\Delta=5$ eV. Let $B$ collect all metal-oxygen hoppings, $c$ the metal amplitudes and $x$ the oxygen amplitudes:
\begin{align}
Ec&=\Delta c+Bx,\qquad Ex=B^Tc,\\
E(E-\Delta)c&=BB^Tc,\\
E&=\frac\Delta2+\sqrt{\frac{\Delta^2}{4}+w}.
\end{align}
Here $w$ is an eigenvalue of $BB^T$, and I take the upper, metal-like root. An s orbital couples to the three p orbitals of one oxygen through the vector $V_{sp\sigma}u$. Therefore $w=V_{sp\sigma}^2\sum_j|u_j|^2=8V_{sp\sigma}^2$, whatever the angles. With $V_{sp\sigma}=2$ eV, $E=2.5+\sqrt{6.25+32}=8.68$ eV.

For d, the $\sigma$ orbital of a bond couples to the p orbital along it, and the two $\pi$ orbitals to the transverse ones:
\begin{equation}
BB^T=\sum_j\left[V_{pd\sigma}^2P_\sigma(u_j)+V_{pd\pi}^2P_\pi(u_j)\right].
\end{equation}
The trace, $8(V_{pd\sigma}^2+2V_{pd\pi}^2)$, is fixed, but the eigenvalues are not. Use $V_{pd\sigma}=-2.5$ eV and $V_{pd\pi}=1.2$ eV. In a cube every $u_i^2=\frac13$, so an e$_g$ orbital has $q=0$ and $|Au|^2=\frac13$. Its $w$ is $8\cdot\frac23V_{pd\pi}^2=7.68$ eV$^2$, and $E=6.23$ eV. The trace then gives $w=(73.04-15.36)/3=19.2$ eV$^2$ for t$_{2g}$, and $E=7.55$ eV.

Q: Can an angular distortion split the e$_g$ pair linearly?

A: Yes. Tilt all eight bonds towards the $z$ axis by $\alpha$, so that $u_x^2=u_y^2$ still holds. Then
\begin{align}
|A_{3z^2-r^2}u|^2&=\frac{1+3u_z^2}{6},\qquad
|A_{x^2-y^2}u|^2=\frac{1-u_z^2}{2},\\
\delta(u_z^2)&=2\cdot\frac1{\sqrt3}\sqrt{\frac23}\,\alpha
=\frac{2\sqrt2}{3}\alpha.
\end{align}
The difference of the first two expressions is $u_z^2-\frac13$. The $q^2$ terms begin at order $\alpha^2$, and the pair does not mix because $u_x^2=u_y^2$. Eight bonds and the factor 2 in $P_\pi$ give
\begin{equation}
\delta w=\frac{32\sqrt2}{3}V_{pd\pi}^2\alpha,\qquad
\delta E=\frac{\delta w}{2E-\Delta}.
\end{equation}
The second relation differentiates $E(E-\Delta)=w$. The initial slope is about $0.05$ eV per degree. At $10^\circ$ it is not sufficient: the $V_{pd\sigma}^2$ part of $w$ contributes about $100\alpha^2$ eV$^2$, or 3 eV$^2$, beside the linear 3.8 eV$^2$.

With random tilts of $10^\circ$ rms, the s level has no spread. The lowest d level has a spread of about $0.045$ eV, and the mean separation of the lowest two d levels is about $0.18$ eV. The s result depends on treating s and d separately. If both orbitals sit on the same metal at the same bare energy, tilts mix them through oxygen, and the s-like level acquires a spread of about $0.05$ eV. With s and d separate again, a bond-length spread of $0.05$ angstrom alone gives about $0.08$ eV for s and $0.06$ eV for the lowest d level. I assumed $d^{-2}$ for s-p and $d^{-7/2}$ for p-d hopping.

\section{Where the distinction weakens}

Q: Do neighbouring metals sharing an oxygen bring the angle back for s?

A: Yes. If $u_1$ and $u_2$ point from the oxygen to two metals, eliminating its three p orbitals gives, to leading order in $V_{sp\sigma}^2/\Delta^2$,
\begin{equation}
t_{\mathrm{eff}}=\frac{V_{sp\sigma}^2}{\Delta}u_1\cdot u_2
=\frac{V_{sp\sigma}^2}{\Delta}\cos\theta.
\end{equation}
This estimate changes from $-0.27$ eV at $110^\circ$ to $-0.40$ eV at $120^\circ$. The hoppings are not very small beside $\Delta$: half the exact level splitting of the two metals and their oxygen corresponds to $-0.21$ and $-0.31$ eV. The trend with angle is the same. An s state therefore feels angles through two hops in sequence.

For an in-phase s state, an oxygen with four metal neighbours couples to $\sum_ju_j$, which vanishes for a regular tetrahedron. Independent tilts have $\langle u_j'\rangle=\bar c\,u_j$, with $\bar c=\langle\cos\beta\rangle$. Each bond leaves variance $1-\bar c^2$, and the mean vectors cancel. With two oxygens per metal,
\begin{equation}
\delta E_s\simeq\frac{2V_{sp\sigma}^2}{\Delta}\,4(1-\bar c^2)
\simeq\frac{8V_{sp\sigma}^2}{\Delta}\langle\beta^2\rangle.
\end{equation}
This is $\langle w\rangle/\Delta$, the expectation value of the second-order effective Hamiltonian $BB^T/\Delta$ in the in-phase state held fixed: $0.19$ eV. The in-phase e$_g$ states also decouple from oxygen in the regular tetrahedron, and the same expectation value is $0.48$ eV for them. Both begin at second order in the tilts. Neither is the shift of an exact level, because the tilts also mix the in-phase state with other states, which lowers the lowest level. The part of $BB^T$ linear in the tilts couples the in-phase state to states at other energies, so this lowering is also of second order in the tilts. In a periodic cell of 108 metals with only metal-oxygen hopping, the lowest s level rises by about $0.15$ eV and the lowest d level by only about $0.02$ eV. For d, the upper root taken at the mean $w$ gives a rise of $0.43$ eV. Mixing only among the 20 states that are degenerate in the ordered cell, the in-phase pair included, lowers this to about $0.31$ eV; mixing the pair only with the non-degenerate states lowers it to about $0.03$ eV. Most of the reduction therefore comes from the non-degenerate states. The linear splitting of an isolated MO$_8$ unit must not be read as the shift of a crystal band edge. The ratio of the two energy rises depends on the chosen hoppings and does not rank the band edges.

Q: How close is this to my gate oxide?

A: The M--O distance of $0.22$ nm and the eightfold cage are in the rough regime of cubic HfO$_2$. The hoppings are round values, not a fit, and the s case is the same lattice with another orbital, not a model of In$_2$O$_3$. An amorphous film also breaks the fixed coordination. Removing one oxygen at fixed $V_{sp\sigma}$ and $\Delta$ lowers the s level to $2.5+\sqrt{6.25+28}=8.35$ eV, a shift of $0.33$ eV. The lowest d level falls by $0.14$ eV. Both shifts are well above the tilt spread of the lowest d level, about $0.045$ eV.

I checked two other omissions. With O--O hopping along the cube edges, and s and d still separate, tilts give the s level a spread of $0.004$ eV and the lowest d level about $0.045$ eV. A rough spin-orbit parameter of $0.2$ eV lowers the lowest d level of the cube by $0.028$ eV, close to the thermal energy of $0.026$ eV at 300 K. None of these numbers is a mobility, which would also need the extended states, the spatial correlation of the disorder and phonons. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
ONE METAL-METAL HOP
Metal-oxygen distance: 2.20 angstrom
Metal-metal distance: 3.593 angstrom
V_ss sigma: -0.60 eV
V_dd sigma, pi, delta: -0.6 0.4 -0.1 eV
Kinetic s-s element, Gaussian test: -0.2518 eV
Its spread over 30 directions: 0.00000000 eV
Kinetic z2-z2 element, minimum: -1.2346 eV
Kinetic z2-z2 element, maximum: 3.1127 eV
Tilt (also rms tilt below): 10.0 degree
Norm of d-d matrix: 0.8367 eV
Norm of its change on tilt: 0.4533 eV
First-order estimate of change: 0.4618 eV
z2-z2 element after tilt: -0.5119 eV
z2-xz element after tilt: -0.2806 eV
TRIMER, LOWEST LEVEL
s, every bond angle: -0.8485 eV
d, 180 degree: -0.8485 eV
d, 120 degree: -0.6991 eV
d, 90 degree: -0.7382 eV
s, 120 to 110 degree, ends coupled: -0.0132 eV
d, 120 to 110 degree, ends coupled: -0.0091 eV
TWELVE-NEIGHBOUR IN-PHASE SUM
s sum, ordered and tilted: -7.20 eV
d sum, ordered, e_g: 1.0500 eV
d sum, ordered, t_2g: -0.7000 eV
Mean d hopping factor <P4>: 0.8584
rms matrix fluctuation, formula: 1.4868 eV
rms matrix fluctuation, sampled: 1.4860 eV
Tilt spread of z2 diagonal sum: 0.201 eV
Tilt spread of xy diagonal sum: 0.221 eV
Metal-metal length spread: 0.10 angstrom
Length spread of s sum: 0.115 eV
Length spread of z2 sum: 0.117 eV
Length spread of xy sum: 0.149 eV
ISOLATED MO8 UNIT, LEVELS ABOVE OXYGEN p
Bare metal level: 5.0 eV
V_sp sigma: 2.0 eV
V_pd sigma, pi: -2.5 1.2 eV
s level, cube: 8.6847 eV
s level spread on tilt: 0.00000000 eV
e_g level, cube: 6.2323 eV
t_2g level, cube: 7.5474 eV
Lowest d level on tilt, mean: 6.205 eV
Lowest d level on tilt, spread: 0.043 eV
Mean gap of lowest two d levels: 0.189 eV
Metal-oxygen length spread: 0.05 angstrom
Length spread of s level: 0.085 eV
Length spread of lowest d level: 0.060 eV
V_pp sigma, pi at cube edge: 0.6 -0.15 eV
Tilt spread with O-O hop, s: 0.004 eV
Tilt spread with O-O hop, lowest d: 0.044 eV
Spin-orbit parameter, rough: 0.2 eV
Spin-orbit shift of lowest d: -0.0279 eV
OXYGEN BRIDGES, SECOND-ORDER ESTIMATES
s-O-s hop, 110 degree: -0.2736 eV
s-O-s hop, 120 degree: -0.4000 eV
d-O-d matrix change, 110 to 120: 0.4797 eV
In-phase s shift on tilt: 0.193 eV
In-phase e_g shift on tilt: 0.478 eV
Thermal energy at 300 K: 0.0259 eV
\end{verbatim}
